# Thin-oxide growth time by integrating the reciprocal Massoud rate: test program

```python
"""Oxidation time from the Massoud rate by integrating the reciprocal rate.

Result under test: dx/dt = R(x) implies T(X) = integral of dx/R(x), with
R(x) = B/(A + 2x) + C1 exp(-x/L1) + C2 exp(-x/L2).
x: oxide thickness (nm); t, T: time (min); B: parabolic constant (nm^2/min);
A: Deal-Grove length (nm); C1, C2: extra rates (nm/min); L1, L2: decay
lengths (nm). The explicit Euler time defect is tested against
(h/2) ln(R(0)/R(X)), where h is the time step. Growth starts at x = 0.
"""
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import minute

B, A = 200.0, 160.0
C1, L1 = 4.0, 1.0
C2, L2 = 1.5, 7.0
X = 20.0


def rate(x, b=B, a=A, c1=C1, c2=C2):
    return b / (a + 2*x) + c1*np.exp(-x/L1) + c2*np.exp(-x/L2)


def slope(x):
    return (-2*B/(A + 2*x)**2 - C1/L1*np.exp(-x/L1)
            - C2/L2*np.exp(-x/L2))


def gauss_time(x_end, nodes=60, **parameters):
    z, w = np.polynomial.legendre.leggauss(nodes)
    x = 0.5*x_end*(z + 1)
    return float(0.5*x_end*np.sum(w/rate(x, **parameters)))


def simpson_time(x_end, panels):
    x = np.linspace(0, x_end, panels + 1)
    f = 1/rate(x)
    return float(x_end/panels/3*(f[0] + f[-1] + 4*f[1:-1:2].sum()
                                + 2*f[2:-1:2].sum()))


def euler_path(h, steps):
    x = [0.0]
    for _ in range(steps):
        x.append(float(x[-1] + h*rate(x[-1])))
    return np.array(x)


def rk4_step(x, h):
    k1 = rate(x)
    k2 = rate(x + h*k1/2)
    k3 = rate(x + h*k2/2)
    k4 = rate(x + h*k3)
    return float(x + h*(k1 + 2*k2 + 2*k3 + k4)/6)


def ode_thickness(times, start=0.0):
    times = np.atleast_1d(times)
    sol = solve_ivp(lambda t, x: rate(x), (0, times[-1]), [start],
                    method="DOP853", t_eval=times, rtol=1e-12, atol=1e-12)
    assert sol.success
    return sol.y[0]


# The integral against direct solution of the differential equation
T = gauss_time(X)
x_ode = ode_thickness(T)[0]
assert abs(x_ode - X) < 1e-8

# Closed forms for special parameter sets
T_dg = gauss_time(X, c1=0, c2=0)
assert abs(T_dg - (X**2 + A*X)/B) < 1e-10
T_parabolic = gauss_time(X, a=0, c1=0, c2=0)
assert abs(T_parabolic - X**2/B) < 1e-10
k = 1.25
T_one = gauss_time(X, b=k*1e12, a=1e12, c2=0)
closed = L1/k*math.log((k*math.exp(X/L1) + C1)/(k + C1))
assert abs(T_one - closed) < 1e-8
T_a0 = gauss_time(X, a=0)
assert 0 < T_a0 < T_parabolic

# Slope formula, monotonic decrease and convexity of the rate
grid = np.linspace(0, X, 2001)
d = 1e-5
numerical_slope = (rate(grid + d) - rate(grid - d))/(2*d)
assert np.max(abs(numerical_slope - slope(grid))) < 1e-7
assert np.all(np.diff(rate(grid)) < 0)
assert np.all(np.diff(rate(grid), 2) > 0)

# Loss of order and local growth of differences in the Euler map
h_order = 1/abs(slope(0.0))
h_growth = 2*h_order
h_late = 1/abs(slope(X))
assert np.all(np.diff(grid + 0.95*h_order*rate(grid)) > 0)
assert np.any(np.diff(grid + 1.05*h_order*rate(grid)) < 0)
for factor, grows in ((0.95, False), (1.05, True)):
    h = factor*h_growth
    separation = (d + h*rate(d) - h*rate(0.0))/d
    assert (abs(separation) > 1) == grows
h_big = 1.0
x_second = 0.5
euler_a = h_big*rate(0.0)
euler_b = x_second + h_big*rate(x_second)
exact_a = ode_thickness(h_big)[0]
exact_b = ode_thickness(h_big, x_second)[0]
assert euler_a > euler_b and exact_a < exact_b
rk4_one = rk4_step(0.0, h_big)

# Exact flow: a small thickness difference scales as the rate
small = 1e-4
flow_ratio = (ode_thickness(T, small)[0] - x_ode)/small
assert abs(flow_ratio/(rate(X)/rate(0.0)) - 1) < 1e-3

# Equal numbers of intervals; Euler must lie above the exact solution
N = 16
h_N = T/N
euler = euler_path(h_N, N)
assert np.all(euler[1:] > ode_thickness(h_N*np.arange(1, N + 1)))
x_rk = 0.0
for _ in range(N):
    x_rk = rk4_step(x_rk, h_N)
err_euler = gauss_time(euler[-1]) - T
err_rk = gauss_time(x_rk) - T
err_simpson = simpson_time(X, N) - T
left_x = np.linspace(0, X, N + 1)[:-1]
err_left = float(np.sum(X/N/rate(left_x))) - T
assert abs(err_simpson) < abs(err_rk)/5 < abs(err_euler)

# Leading Euler time defect, and work for a chosen time error
tolerance = 0.001
log_ratio = math.log(rate(0.0)/rate(X))
steps_needed = math.ceil(T*log_ratio/(2*tolerance))
h_fine = T/steps_needed
defect = gauss_time(euler_path(h_fine, steps_needed)[-1]) - T
predicted = h_fine/2*log_ratio
assert abs(defect/predicted - 1) < 0.02
gauss_needed = next(n for n in range(1, 40)
                    if all(abs(gauss_time(X, m) - T) < tolerance
                           for m in range(n, 40)))
assert gauss_needed < steps_needed/100

# Fourth order of Simpson and rapid convergence of Gauss-Legendre
simpson_ratio = ((simpson_time(X, 160) - T)/(simpson_time(X, 320) - T))
assert abs(simpson_ratio - 16) < 0.5
gauss_errors = {n: abs(gauss_time(X, n) - T) for n in (4, 8, 16)}
assert gauss_errors[16] < 1e-5 and gauss_errors[16] < gauss_errors[8]/50

# Newton inversion for the thickness after one minute
newton = [0.0]
for _ in range(12):
    x = newton[-1]
    elapsed = gauss_time(x) if x > 0 else 0.0
    newton.append(float(x - (elapsed - h_big)*rate(x)))
    if abs(newton[-1] - newton[-2]) < 1e-10:
        break
assert abs(newton[-1] - exact_a) < 1e-8
assert np.all(np.diff(newton[1:]) < 1e-10)

# Step sizes of an adaptive explicit method; the first two come from the
# solver's starting procedure, not from the fast early growth
adaptive = solve_ivp(lambda t, x: rate(x), (0, T), [0.0],
                     method="RK45", rtol=1e-6, atol=1e-6)
adaptive_steps = np.diff(adaptive.t)
assert adaptive.success and adaptive_steps.max() > 3*adaptive_steps[1]

print(f"B = {B:.0f} nm^2/min, A = {A:.0f} nm")
print(f"C1 = {C1:.1f} nm/min, L1 = {L1:.1f} nm")
print(f"C2 = {C2:.1f} nm/min, L2 = {L2:.1f} nm")
print(f"Target thickness = {X:.1f} nm")
print(f"Rate at zero thickness = {rate(0.0):.4f} nm/min")
print(f"Rate at target = {rate(X):.4f} nm/min")
for value in (1.0, 2.0, 5.0, 10.0, 20.0):
    print(f"Time to {value:.0f} nm = {gauss_time(value):.5f} min")
print(f"Time to target = {T*minute:.2f} s")
print(f"ODE thickness at that time = {x_ode:.8f} nm")
print(f"Time without exponential terms = {T_dg:.4f} min")
print(f"Time for A=0, no exponentials = {T_parabolic:.4f} min")
print(f"Time for A=0, with exponentials = {T_a0:.4f} min")
print(f"Rate slope at zero = {slope(0.0):.5f} 1/min")
print(f"Rate slope at target = {slope(X):.5f} 1/min")
print(f"Order-preserving Euler step limit = {h_order:.4f} min")
print(f"Initial difference-growth limit = {h_growth:.4f} min")
print(f"Inverse slope at target = {h_late:.2f} min")
print(f"One-step time = {h_big:.1f} min")
print(f"Euler from 0 nm = {euler_a:.4f} nm")
print(f"Exact from 0 nm = {exact_a:.4f} nm")
print(f"RK4 from 0 nm = {rk4_one:.4f} nm")
print(f"Euler from {x_second:.1f} nm = {euler_b:.4f} nm")
print(f"Exact from {x_second:.1f} nm = {exact_b:.4f} nm")
print(f"Final/initial small difference = {flow_ratio:.5f} (no unit)")
print(f"Intervals in comparison = {N}; time step = {h_N:.4f} min")
print(f"Euler final thickness = {euler[-1]:.4f} nm")
print(f"RK4 final thickness = {x_rk:.4f} nm")
print(f"Euler time defect = {err_euler:.5f} min")
print(f"RK4 time defect = {err_rk:.5f} min")
print(f"Left-rectangle time error = {err_left:.5f} min")
print(f"Simpson time error = {err_simpson:.3e} min")
print(f"Simpson error ratio, 160/320 panels = {simpson_ratio:.3f}")
for n, error in gauss_errors.items():
    print(f"Gauss error, {n} nodes = {error:.3e} min")
print(f"Chosen time error = {tolerance:.3f} min")
print(f"ln(initial/final rate) = {log_ratio:.5f} (no unit)")
print(f"Euler steps for this error = {steps_needed}")
print(f"Euler step for this error = {h_fine:.6f} min")
print(f"Measured Euler defect = {defect:.7f} min")
print(f"Predicted Euler defect = {predicted:.7f} min")
print(f"Gauss nodes for this error = {gauss_needed}")
print("Newton iterates (nm): " + ", ".join(f"{v:.5f}" for v in newton))
print(f"Adaptive RK45 rate evaluations = {adaptive.nfev}")
print(f"Adaptive first step = {adaptive_steps[0]:.5f} min")
print(f"Adaptive second step = {adaptive_steps[1]:.5f} min")
print(f"Adaptive largest step = {adaptive_steps.max():.4f} min")
print("no test failed")
```

Printed output:

```
B = 200 nm^2/min, A = 160 nm
C1 = 4.0 nm/min, L1 = 1.0 nm
C2 = 1.5 nm/min, L2 = 7.0 nm
Target thickness = 20.0 nm
Rate at zero thickness = 6.7500 nm/min
Rate at target = 1.0861 nm/min
Time to 1 nm = 0.19792 min
Time to 2 nm = 0.49740 min
Time to 5 nm = 1.82623 min
Time to 10 nm = 4.83290 min
Time to 20 nm = 12.92626 min
Time to target = 775.58 s
ODE thickness at that time = 20.00000000 nm
Time without exponential terms = 18.0000 min
Time for A=0, no exponentials = 2.0000 min
Time for A=0, with exponentials = 1.9449 min
Rate slope at zero = -4.22991 1/min
Rate slope at target = -0.02231 1/min
Order-preserving Euler step limit = 0.2364 min
Initial difference-growth limit = 0.4728 min
Inverse slope at target = 44.83 min
One-step time = 1.0 min
Euler from 0 nm = 6.7500 nm
Exact from 0 nm = 3.2743 nm
RK4 from 0 nm = 3.5047 nm
Euler from 0.5 nm = 5.5650 nm
Exact from 0.5 nm = 3.4694 nm
Final/initial small difference = 0.16092 (no unit)
Intervals in comparison = 16; time step = 0.8079 min
Euler final thickness = 21.6011 nm
RK4 final thickness = 20.0656 nm
Euler time defect = 1.49773 min
RK4 time defect = 0.06048 min
Left-rectangle time error = -0.49255 min
Simpson time error = 6.608e-04 min
Simpson error ratio, 160/320 panels = 16.027
Gauss error, 4 nodes = 2.501e-02 min
Gauss error, 8 nodes = 1.319e-04 min
Gauss error, 16 nodes = 3.451e-09 min
Chosen time error = 0.001 min
ln(initial/final rate) = 1.82690 (no unit)
Euler steps for this error = 11808
Euler step for this error = 0.001095 min
Measured Euler defect = 0.0010006 min
Predicted Euler defect = 0.0010000 min
Gauss nodes for this error = 8
Newton iterates (nm): 0.00000, 6.75000, 3.66298, 3.28308, 3.27435, 3.27434, 3.27434
Adaptive RK45 rate evaluations = 98
Adaptive first step = 0.00010 min
Adaptive second step = 0.00100 min
Adaptive largest step = 3.8634 min
no test failed
```
